# The squared order-parameter law for half-half semiconductor alloys: a program that tests the result

```python
"""
Result under test: for independent occupations at half-half composition,
    P(eta) = P(0) + eta**2 * (P(1) - P(0))
when the property P per site has only constant, point and pair terms.
Symbols: spin S = +1 (atom B) or -1 (atom A); pattern s = +1/-1 is the
ordered structure; mean spin on a site = eta * s; eta = order parameter.
The pair coefficients depend only on the separation of the two sites.
Energies are in eV. Example parameters are rough values in the regime of
GaInP with alternating (111) cation planes.
"""
import itertools
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)

# ---- explicit sum over every occupation of a periodic fcc cell ----
shape = (4, 2, 2)  # repeats along the three primitive fcc vectors
sites = list(itertools.product(*(range(n) for n in shape)))
index = {site: i for i, site in enumerate(sites)}
N = len(sites)
pattern = np.array([(-1) ** sum(site) for site in sites], float)
bits = (np.arange(2 ** N)[:, None] >> np.arange(N)) & 1
spins = 2.0 * bits - 1.0


def shifted(step):
    """Site numbers reached from every site by one lattice translation."""
    return np.array([index[tuple((a + b) % n for a, b, n in
                                 zip(site, step, shape))] for site in sites])


pair = np.zeros((N, N))
for step in sites[1:]:
    strength = rng.normal(0, 0.1)
    target = shifted(step)
    for i in range(N):
        pair[i, target[i]] += strength
        pair[target[i], i] += strength
constant, point = 1.9, 0.3


def pair_property(S):
    return (constant + point * S.mean(axis=1)
            + 0.5 * np.sum((S @ pair) * S, axis=1) / N)


def weights(means):
    """Probability of each occupation for independent sites."""
    return np.prod((1 + spins * means) / 2, axis=1)


values = pair_property(spins)
random_value = values.mean()
ordered_value = pair_property(pattern[None, :])[0]
full_cell = ordered_value - random_value
assert abs(full_cell) > 1e-3
worst_rule = 0.0
for eta in (0.2, 0.5, 0.8):
    summed = weights(eta * pattern) @ values
    worst_rule = max(worst_rule,
                     abs(summed - random_value - eta ** 2 * full_cell))
assert worst_rule < 1e-10
cell_half = weights(0.5 * pattern) @ values

# Away from half composition the ordering shift is unchanged.
offset = 0.2
shift_off = (weights(offset + 0.6 * pattern)
             - weights(np.full(N, offset))) @ values
assert abs(shift_off - 0.36 * full_cell) < 1e-10

# Scatter between random samples.
variance_formula = (point ** 2 / N
                    + np.sum(np.triu(pair, 1) ** 2) / N ** 2)
assert abs(values.var() - variance_formula) < 1e-10

# Inequivalent sites: a point term on one sublattice is linear in eta.
field = 0.2
site_term = field * (spins @ (pattern > 0)) / N
for eta in (0.3, 0.7):
    summed = weights(eta * pattern) @ site_term
    assert abs(summed - field * eta / 2) < 1e-10
    rule = eta ** 2 * (field * np.mean(pattern > 0))
    assert abs(summed - rule) > 0.01

# At half composition triplets cancel for this pattern; four-body terms
# break the square law.
one, two, three = [shifted(v) for v in ((1, 0, 0), (0, 1, 0), (2, 0, 1))]
triplet = np.mean(spins * spins[:, one] * spins[:, two], axis=1)
four = 0.1 * np.mean(spins * spins[:, one] * spins[:, two]
                     * spins[:, three], axis=1)
four_ordered = 0.1 * np.mean(pattern * pattern[one] * pattern[two]
                             * pattern[three])
for eta in (0.3, 0.7):
    w = weights(eta * pattern)
    assert abs(w @ triplet) < 1e-10
    deviation = w @ four - four.mean() - eta ** 2 * four_ordered
    assert abs(deviation - four_ordered * (eta ** 4 - eta ** 2)) < 1e-10
    assert abs(deviation) > 1e-3

# Correlated occupations from a thermal weight with a staggered field.
neighbour = np.sum(spins * spins[:, one], axis=1)
w = np.exp(-0.15 * neighbour + 0.4 * spins @ pattern)
w /= w.sum()
mean_spin = w @ spins
eta_corr = np.mean(mean_spin * pattern)
assert np.max(abs(mean_spin - eta_corr * pattern)) < 1e-10
covariance = (spins * w[:, None]).T @ spins - np.outer(mean_spin, mean_spin)
extra = 0.5 * np.sum(pair * covariance) / N
actual_extra = w @ values - random_value - eta_corr ** 2 * full_cell
assert abs(actual_extra - extra) < 1e-10 and abs(extra) > 1e-5

# ---- example parameters: rough values in the GaInP regime ----
gap_random = 1.9          # eV, 300 K
full_change = -0.4        # eV, random to fully ordered
eta_example = 0.5
separation = 0.3          # eV, between the two coupled band states
residual_covariance = -0.05
gap_slope = 1.4           # eV per unit Ga fraction
composition_error = 0.01
thermal_slope = -4e-4     # eV/K
heating = 50.0            # K
domain_nm = 50.0
mass_ratio = 0.1

# ---- neighbour shells of fcc for alternating (111) planes ----
shells = {2: [], 4: [], 6: [], 8: []}
for n in itertools.product(range(-2, 3), repeat=3):
    square = sum(a * a for a in n)
    if sum(n) % 2 == 0 and square in shells:
        shells[square].append((-1) ** (sum(n) // 2))
shell_count = [len(v) for v in shells.values()]
shell_sum = [sum(v) for v in shells.values()]
assert shell_count == [12, 6, 24, 12]
assert shell_sum[0] == 0 and shell_sum[1] == -shell_count[1]
second_pair = 2 * full_change / shell_sum[1]
correlation_shift = 0.5 * shell_count[1] * second_pair * residual_covariance

# ---- uniform partial order against ordered regions: sampled chains ----
length = 400000
chain_pattern = np.where(np.arange(length) % 2 == 0, 1, -1)
chain_pair = -full_change


def sampled_shift(means):
    S = np.where(rng.random(length) < (1 + means) / 2, 1, -1)
    return chain_pair * np.mean(S * np.roll(S, 1))


uniform_sample = sampled_shift(eta_example * chain_pattern)
region = np.arange(length) < eta_example * length
region_sample = sampled_shift(np.where(region, chain_pattern, 0))
# Statistical error is below 0.001 eV.
assert abs(uniform_sample - eta_example ** 2 * full_change) < 0.005
assert abs(region_sample - eta_example * full_change) < 0.005


# ---- level repulsion against diagonalization of a real-space ring ----
# The ring holds only the average site potential, eta * coupling * s.
# Scatter of the site potentials about this average is left out, though it
# can move the band edge as much as ordering does. In a single
# nearest-neighbour fcc band with the coupling and separation used below and
# full site disorder, the random-to-ordered change is near +0.02 eV, not
# -0.4 eV. The repulsion figures illustrate the average-potential model; they
# are not an error estimate for a real alloy.
def repulsion(eta, coupling, gap):
    return gap / 2 - np.sqrt(gap ** 2 / 4 + (eta * coupling) ** 2)


def ring_shift(eta, coupling, gap, size=40):
    hop = gap / 4
    H = np.diag(eta * coupling * (-1.0) ** np.arange(size))
    for i in range(size):
        j = (i + 1) % size
        H[i, j] = H[j, i] = -hop
    return np.linalg.eigvalsh(H)[0] + 2 * hop


coupling = np.sqrt(-full_change * (-full_change + separation))
assert abs(ring_shift(1, coupling, separation) - full_change) < 1e-10
for eta in (0.25, 0.5, 0.75):
    assert abs(ring_shift(eta, coupling, separation)
               - repulsion(eta, coupling, separation)) < 1e-10
weak = 0.05 * separation
ratio = (ring_shift(0.5, weak, separation)
         / (0.25 * ring_shift(1, weak, separation)))
expected = 0.75 * (weak / separation) ** 2
assert abs((ratio - 1) / expected - 1) < 0.02

# ---- example results and neglected effects ----
shift = eta_example ** 2 * full_change
gap = gap_random + shift
hc = const.h * const.c / const.e * 1e9  # eV nm
repelled = ring_shift(eta_example, coupling, separation)
eta_repelled = np.sqrt(-shift * (-shift + separation)) / coupling
assert abs(ring_shift(eta_repelled, coupling, separation) - shift) < 1e-10
composition_shift = gap_slope * composition_error
thermal_shift = thermal_slope * heating
confinement = (const.hbar ** 2 * np.pi ** 2
               / (2 * mass_ratio * const.m_e * (domain_nm * 1e-9) ** 2)
               / const.e)

print("Explicit sum over a periodic fcc cell")
print(f"sites: {N}; occupations: {2 ** N}")
print(f"random value: {random_value:.6f} eV")
print(f"ordered value: {ordered_value:.6f} eV")
print(f"summed value at eta 0.5: {cell_half:.6f} eV")
print(f"rule at eta 0.5: {random_value + 0.25 * full_cell:.6f} eV")
print(f"largest error of rule, three eta: {worst_rule:.1e} eV")
print(f"rms scatter of random 16-site cells: {values.std():.4f} eV")
print(f"correlated cell, eta: {eta_corr:.4f}")
print(f"correlated cell, extra shift: {extra:.6f} eV")
print("Example inputs (rough, GaInP regime)")
print(f"random gap at 300 K: {gap_random:.1f} eV")
print(f"full ordering change: {full_change:.1f} eV")
print(f"order parameter: {eta_example:.2f}")
print(f"B fraction on B-rich sublattice: {(1 + eta_example) / 2:.2f}")
print(f"B fraction on A-rich sublattice: {(1 - eta_example) / 2:.2f}")
print("Example results")
print(f"gap shift by rule: {shift:.3f} eV")
print(f"partly ordered gap: {gap:.3f} eV")
print(f"wavelength, random: {hc / gap_random:.0f} nm")
print(f"wavelength, partly ordered: {hc / gap:.0f} nm")
print(f"fcc shell sizes 1-4: {shell_count}")
print(f"fcc shell pattern sums 1-4: {shell_sum}")
print(f"second-shell pair coefficient, if alone: {second_pair:.4f} eV")
print(f"sampled chain, uniform order: {uniform_sample:.3f} eV")
print(f"sampled chain, half in ordered region: {region_sample:.3f} eV")
print("Average-potential level repulsion, fitted to the same full change")
print(f"state separation (rough): {separation:.1f} eV")
print(f"coupling at full order: {coupling:.3f} eV")
print(f"series converges for eta below: {separation / 2 / coupling:.3f}")
for eta in (0.25, 0.5, 0.75, 1.0):
    print(f"eta {eta:.2f}: rule {eta ** 2 * full_change:.3f} eV, "
          f"repulsion {ring_shift(eta, coupling, separation):.3f} eV")
print(f"repulsion minus rule at example eta: {repelled - shift:.3f} eV")
print(f"eta inferred from example shift: {eta_repelled:.3f}")
print("Other neglected effects")
print(f"second-shell covariance: {residual_covariance:.2f}")
print(f"shift from this covariance: {correlation_shift:.3f} eV")
print(f"gap slope with Ga fraction (rough): {gap_slope:.1f} eV")
print(f"Ga fraction error: {composition_error:.2f}")
print(f"shift from Ga fraction error: {composition_shift:.3f} eV")
print(f"thermal gap slope (rough): {thermal_slope:.1e} eV/K")
print(f"heating in use: {heating:.0f} K")
print(f"shift from heating: {thermal_shift:.3f} eV")
print(f"domain width (rough): {domain_nm:.0f} nm")
print(f"electron mass ratio (rough): {mass_ratio:.1f}")
print(f"hard-wall confinement energy: {confinement:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
Explicit sum over a periodic fcc cell
sites: 16; occupations: 65536
random value: 1.900000 eV
ordered value: 1.960007 eV
summed value at eta 0.5: 1.915002 eV
rule at eta 0.5: 1.915002 eV
largest error of rule, three eta: 1.4e-15 eV
rms scatter of random 16-site cells: 0.1083 eV
correlated cell, eta: 0.4847
correlated cell, extra shift: 0.008083 eV
Example inputs (rough, GaInP regime)
random gap at 300 K: 1.9 eV
full ordering change: -0.4 eV
order parameter: 0.50
B fraction on B-rich sublattice: 0.75
B fraction on A-rich sublattice: 0.25
Example results
gap shift by rule: -0.100 eV
partly ordered gap: 1.800 eV
wavelength, random: 653 nm
wavelength, partly ordered: 689 nm
fcc shell sizes 1-4: [12, 6, 24, 12]
fcc shell pattern sums 1-4: [0.0, -6.0, 0.0, 12.0]
second-shell pair coefficient, if alone: 0.1333 eV
sampled chain, uniform order: -0.100 eV
sampled chain, half in ordered region: -0.200 eV
Average-potential level repulsion, fitted to the same full change
state separation (rough): 0.3 eV
coupling at full order: 0.529 eV
series converges for eta below: 0.283
eta 0.25: rule -0.025 eV, repulsion -0.050 eV
eta 0.50: rule -0.100 eV, repulsion -0.154 eV
eta 0.75: rule -0.225 eV, repulsion -0.274 eV
eta 1.00: rule -0.400 eV, repulsion -0.400 eV
repulsion minus rule at example eta: -0.054 eV
eta inferred from example shift: 0.378
Other neglected effects
second-shell covariance: -0.05
shift from this covariance: -0.020 eV
gap slope with Ga fraction (rough): 1.4 eV
Ga fraction error: 0.01
shift from Ga fraction error: 0.014 eV
thermal gap slope (rough): -4.0e-04 eV/K
heating in use: 50 K
shift from heating: -0.020 eV
domain width (rough): 50 nm
electron mass ratio (rough): 0.1
hard-wall confinement energy: 0.0015 eV
done: every assertion held
```
